**Limit cycles of simple mixing at a screening cutoff**

The program tests the width W = αJ(1 − λ^(p−1))/(1 − λ^p) of a period-p cycle, where α is the mixing parameter, J the downward jump of the output density, 1 − k the slope of the output map and λ = 1 − αk. For p = 2 this is αJ/(2 − αk). A two-site mean-field model is diagonalized at every iteration, with a weak repulsion dropped below 10⁻⁵ eV. The program asserts that the measured widths agree with the formula to within 0.1% of the formula value for six mixing parameters, and that the residual stays above its predicted floor on a grid of densities. It also asserts the general-period formula on 100 random piecewise-linear maps, the matrix formula on a three-variable map, and the estimated frequency of missing fixed points on a staircase map. Further assertions cover frozen term lists, an upward jump with two solutions, and the critical width of a linear switch. The output shows periods from 2 to 11 in the two-site model, and widths from 2.1 × 10⁻⁷ electrons at α = 0.05 to 3.3 × 10⁻⁵ electrons at α = 1.

## Check in Python

```python
"""Limit cycles of simple mixing when a screening cutoff makes the SCF map jump.

Result under test: the map x -> x + alpha*(F(x) - x), where F has slope 1-k and
drops by J at a cutoff, with no fixed point, has cycles of period q and width
    W = alpha*J*(1 - lam**(q-1))/(1 - lam**q),   lam = 1 - alpha*k,
which is alpha*J/(2 - alpha*k) for q = 2.
Physical model: two sites, two electrons, hopping T, mean-field repulsion U.
q_pol = n1 - 1 is the polarization; a weak extra term w*q_pol in the site-energy
difference is dropped when |w*q_pol| < TAU.  chi = |d q_pol / d(site difference)|.
Energies in eV; polarization in electrons.
"""
import numpy as np
from scipy.optimize import brentq

T, U, TAU, Q_CUT, FRACTION = 1.0, 2.0, 1.0e-5, 0.3, 0.35
W_EXTRA = TAU / Q_CUT


def diagonalized_polarization(site_difference):
    h = np.array([[site_difference / 2, -T], [-T, -site_difference / 2]])
    orbital = np.linalg.eigh(h)[1][:, 0]
    return orbital[0]**2 - orbital[1]**2


def scf_output(q_pol, offset, w=W_EXTRA, weight=None):
    """weight None: hard cutoff; otherwise the given weight of the extra term."""
    if weight is None:
        weight = 1.0 if abs(w * q_pol) >= TAU else 0.0
    return diagonalized_polarization(-offset + U * q_pol + weight * w * q_pol)


def iterate(step, start, transient, recorded):
    x = start
    for _ in range(transient):
        x = step(x)
    orbit = []
    for _ in range(recorded):
        orbit.append(x)
        x = step(x)
    return np.array(orbit)


def find_period(orbit, tolerance):
    for p in range(1, len(orbit) // 2):
        if np.max(np.abs(orbit[p:] - orbit[:-p])) < tolerance:
            return p
    raise AssertionError("no period found")


def cycle_width(alpha, jump, k, period):
    lam = 1 - alpha * k
    return alpha * jump * (1 - lam**(period - 1)) / (1 - lam**period)


# Response, jump and residuals on the two sides of the cutoff
d_cut = -2 * T * Q_CUT / np.sqrt(1 - Q_CUT**2)
assert abs(diagonalized_polarization(d_cut) - Q_CUT) < 1e-13
chi = (1 - Q_CUT**2)**1.5 / (2 * T)
h_fd = 1e-4
chi_fd = -(diagonalized_polarization(d_cut + h_fd)
           - diagonalized_polarization(d_cut - h_fd)) / (2 * h_fd)
assert abs(chi_fd / chi - 1) < 1e-6
jump, k = chi * TAU, 1 + chi * U
window_start = U * Q_CUT - d_cut
offset = window_start + FRACTION * TAU
q_left, q_right = Q_CUT * (1 - 1e-12), Q_CUT * (1 + 1e-12)
r_minus = scf_output(q_left, offset) - q_left
r_plus = q_right - scf_output(q_right, offset)
assert r_minus > 0 and r_plus > 0
assert abs((r_minus + r_plus) / jump - 1) < 1e-4

# No fixed point inside the window; one exists just outside it on either side
grid = np.concatenate([np.linspace(-1, 1, 4001),
                       Q_CUT + np.linspace(-10, 10, 4000) * jump])
smallest_residual = min(abs(scf_output(q, offset) - q) for q in grid)
assert smallest_residual > min(r_minus, r_plus) * (1 - 1e-4)
for outside in (-0.05, 1.05):
    off = window_start + outside * TAU
    end = iterate(lambda q: q + 0.3 * (scf_output(q, off) - q), 0.25, 400, 1)[0]
    assert abs(scf_output(end, off) - end) < 1e-13

print("Two-site model, energies in eV, polarization in electrons")
print(f"hopping = {T:.1f} eV, repulsion U = {U:.1f} eV")
print(f"cutoff tau = {TAU:.1e} eV, extra coupling w = {W_EXTRA:.4e} eV")
print(f"polarization at cutoff = {Q_CUT:.2f}")
print(f"site difference at cutoff = {d_cut:.6f} eV")
print(f"start of no-fixed-point window in offset = {window_start:.6f} eV")
print(f"position in window = {FRACTION:.2f} tau; offset = {offset:.8f} eV")
print(f"response chi = {chi:.6f} per eV")
print(f"k = {k:.6f} (dimensionless)")
print(f"jump J = chi*tau = {jump:.5e} electrons")
print(f"r_minus = {r_minus:.5e}, r_plus = {r_plus:.5e} electrons")
print(f"smallest |residual| on grid = {smallest_residual:.5e} electrons")


def mixed_orbit(alpha):
    return iterate(lambda q: q + alpha * (scf_output(q, offset) - q),
                   0.25, 2000, 400)


print("Cycles: W = peak-to-peak width, in electrons")
for alpha in (0.05, 0.1, 0.2, 0.3, 0.6, 1.0):
    orbit = mixed_orbit(alpha)
    period = find_period(orbit, 1e-12)
    cycle = orbit[:period]
    measured = np.ptp(cycle)
    predicted = cycle_width(alpha, jump, k, period)
    lam = 1 - alpha * k
    residuals = np.array([abs(scf_output(q, offset) - q) for q in cycle])
    right_fraction = np.mean(cycle >= Q_CUT)
    assert period >= 2 and abs(measured / predicted - 1) < 1e-3
    assert residuals.max() >= 0.5 * jump * (1 - 1e-4)
    if lam > 0:
        assert alpha * jump / (1 + lam) * 0.999 <= measured <= alpha * jump * 1.001
        assert abs(right_fraction - FRACTION) <= alpha * k
    else:
        assert period == 2
    print(f"alpha={alpha:.2f} lambda={lam:.4f} period={period} "
          f"right fraction={right_fraction:.4f}")
    print(f"  W measured={measured:.4e} formula={predicted:.4e}")
    print(f"  max step={alpha * residuals.max():.3e} "
          f"max |residual|={residuals.max():.3e}")

# Border of the two-cycle regime
alpha_border = (1 - min(r_minus, r_plus) / max(r_minus, r_plus)) / k
assert find_period(mixed_orbit(1.03 * alpha_border), 1e-12) == 2
assert find_period(mixed_orbit(0.97 * alpha_border), 1e-12) > 2
print(f"two-cycle for alpha above {alpha_border:.4f}")

# General-period width on randomly chosen piecewise-linear maps
rng = np.random.default_rng(7)
periods_seen, worst = set(), 0.0
for _ in range(100):
    lam, alpha, left = rng.uniform(0.3, 0.95), rng.uniform(0.05, 0.5), rng.uniform(0.05, 0.95)
    orbit = iterate(lambda u: lam * u + alpha * (left if u < 0 else left - 1),
                    0.01, 2000, 1000)
    period = find_period(orbit, 1e-11)
    formula = cycle_width(alpha, 1.0, (1 - lam) / alpha, period)
    worst = max(worst, abs(np.ptp(orbit) / formula - 1))
    periods_seen.add(period)
assert worst < 1e-7 and len(periods_seen) > 5
print(f"random linear maps: 100, distinct periods {len(periods_seen)}, "
      f"longest {max(periods_seen)}")
print(f"largest relative width error = {worst:.1e}")

# Several variables: iterate and compare with the matrix formula
a = rng.normal(size=(3, 3))
basis = np.linalg.qr(a)[0]
k_matrix = basis @ np.diag([0.6, 1.3, 2.4]) @ basis.T
jump_vector = np.array([1.0, -0.4, 0.7])


def vector_step(u):
    side = 1.0 if jump_vector @ u < 0 else -1.0
    return u + 0.5 * (side * jump_vector / 2 - k_matrix @ u)


vector_orbit = iterate(vector_step, np.zeros(3), 400, 3)
assert np.allclose(vector_orbit[0], vector_orbit[2], atol=1e-12)
upper, lower = vector_orbit[0], vector_orbit[1]
if jump_vector @ upper < 0:
    upper, lower = lower, upper
vector_formula = 0.5 * np.linalg.solve(2 * np.eye(3) - 0.5 * k_matrix, jump_vector)
assert np.allclose(upper - lower, vector_formula, atol=1e-11)

# How often a staircase of downward jumps has no fixed point
stair_jump, stair_k, spacing = 0.3, 1.5, 0.4
shifts = rng.uniform(0, 90, 20000)
levels = np.arange(-2, 110)
roots = (shifts[:, None] - stair_jump * levels) / stair_k
has_root = np.any(np.floor(roots / spacing) == levels, axis=1)
missing = 1 - has_root.mean()
missing_formula = stair_jump / (stair_jump + stair_k * spacing)
assert abs(missing - missing_formula) < 0.015
print(f"staircase: J={stair_jump}, k={stair_k}, spacing={spacing} (dimensionless)")
print(f"no fixed point: sampled {missing:.3f}, formula {missing_formula:.3f}")

# Frozen lists: a solution for each list, each on the wrong side of the cutoff
frozen = [brentq(lambda q: scf_output(q, offset, weight=s) - q, 0.2, 0.4,
                 xtol=1e-15) for s in (0.0, 1.0)]
assert frozen[0] > Q_CUT > frozen[1]
assert abs((frozen[0] - frozen[1]) / (jump / k) - 1) < 1e-3
print(f"frozen list, term dropped: q - cutoff = {frozen[0] - Q_CUT:.4e} electrons")
print(f"frozen list, term kept: q - cutoff = {frozen[1] - Q_CUT:.4e} electrons")
print(f"ambiguity J/k = {jump / k:.4e} electrons")

# Upward jump: two self-consistent answers, selected by the starting point
offset_up = window_start - 0.5 * TAU
ends = [iterate(lambda q: q + 0.3 * (scf_output(q, offset_up, -W_EXTRA) - q),
                start, 500, 1)[0] for start in (0.2, 0.4)]
for q in ends:
    assert abs(scf_output(q, offset_up, -W_EXTRA) - q) < 1e-13
assert abs((ends[1] - ends[0]) / (jump / k) - 1) < 1e-3
print(f"upward jump: two solutions {ends[1] - ends[0]:.4e} electrons apart")

# Linear switch: it must be wider than the two-cycle
alpha = 0.3
critical_width = alpha * jump / (2 - alpha * k)
final_residual = {}
for ratio in (0.9, 1.1):
    def switched(q):
        weight = np.clip((q - Q_CUT) / (ratio * critical_width) + 0.5, 0, 1)
        return scf_output(q, offset, weight=weight)
    tail = iterate(lambda q: q + alpha * (switched(q) - q), 0.25, 1000, 20)
    final_residual[ratio] = max(abs(switched(q) - q) for q in tail)
assert final_residual[0.9] > 0.05 * jump and final_residual[1.1] < 1e-13
print(f"critical switch width at alpha={alpha} : {critical_width:.4e} electrons")
print(f"switch 0.9 critical: final |residual| = {final_residual[0.9]:.2e} electrons")
print("switch 1.1 critical: final |residual| below 1e-13 electrons")
print("OK")
```

Output:

```
Two-site model, energies in eV, polarization in electrons
hopping = 1.0 eV, repulsion U = 2.0 eV
cutoff tau = 1.0e-05 eV, extra coupling w = 3.3333e-05 eV
polarization at cutoff = 0.30
site difference at cutoff = -0.628971 eV
start of no-fixed-point window in offset = 1.228971 eV
position in window = 0.35 tau; offset = 1.22897440 eV
response chi = 0.434042 per eV
k = 1.868085 (dimensionless)
jump J = chi*tau = 4.34042e-06 electrons
r_minus = 1.51915e-06, r_plus = 2.82128e-06 electrons
smallest |residual| on grid = 1.53942e-06 electrons
Cycles: W = peak-to-peak width, in electrons
alpha=0.05 lambda=0.9066 period=11 right fraction=0.3636
  W measured=2.0550e-07 formula=2.0550e-07
  max step=1.474e-07 max |residual|=2.948e-06
alpha=0.10 lambda=0.8132 period=8 right fraction=0.3750
  W measured=4.1047e-07 formula=4.1047e-07
  max step=3.085e-07 max |residual|=3.085e-06
alpha=0.20 lambda=0.6264 period=5 right fraction=0.4000
  W measured=8.1283e-07 formula=8.1283e-07
  max step=6.720e-07 max |residual|=3.360e-06
alpha=0.30 lambda=0.4396 period=2 right fraction=0.5000
  W measured=9.0452e-07 formula=9.0452e-07
  max step=9.045e-07 max |residual|=3.015e-06
alpha=0.60 lambda=-0.1209 period=2 right fraction=0.5000
  W measured=2.9623e-06 formula=2.9622e-06
  max step=2.962e-06 max |residual|=4.937e-06
alpha=1.00 lambda=-0.8681 period=2 right fraction=0.5000
  W measured=3.2905e-05 formula=3.2903e-05
  max step=3.290e-05 max |residual|=3.290e-05
two-cycle for alpha above 0.2471
random linear maps: 100, distinct periods 16, longest 45
largest relative width error = 3.3e-16
staircase: J=0.3, k=1.5, spacing=0.4 (dimensionless)
no fixed point: sampled 0.333, formula 0.333
frozen list, term dropped: q - cutoff = 8.1321e-07 electrons
frozen list, term kept: q - cutoff = -1.5102e-06 electrons
ambiguity J/k = 2.3235e-06 electrons
upward jump: two solutions 2.3235e-06 electrons apart
critical switch width at alpha=0.3 : 9.0452e-07 electrons
switch 0.9 critical: final |residual| = 2.41e-06 electrons
switch 1.1 critical: final |residual| below 1e-13 electrons
OK
```
